# Anisotropy Energy of Belavin-Polyakov Textures of Charge One and Two

## Problem

A magnetic film of thickness \(t\) fills the \(xy\) plane. Its unit magnetization \(\mathbf n(x,y)\) is uniform through the thickness and tends to \(+\hat{\mathbf z}\), the easy axis, far away. The energy above the uniform state is

\[
E=t\int\left[A|\nabla\mathbf n|^2+K(1-n_z^2)\right]d^2r ,\qquad K>0,
\]

where \(K\) is the effective anisotropy, with the local demagnetizing energy of a thin film included. Let \(z=x+iy\) and

\[
u=\frac{n_x+in_y}{1+n_z},\qquad Q=\frac1{4\pi}\int\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n)\,d^2r .
\]

A Belavin-Polyakov texture is one for which \(u\) is a rational function of \(z\); here \(u(\infty)=0\).

(a) Express \(1-n_z^2\) through \(u\), and find the charge and the exchange energy for a rational function of degree \(N\).

(b) For \(u=(R/z)^N\), find the anisotropy energy inside a disc of radius \(L\) for \(N=1\) and \(N=2\), and examine \(L\to\infty\).

(c) Decide whether the behaviour found in (b) is fixed by the charge alone.

(d) In a real film the anisotropy reshapes the texture. Find what this does to the large-distance behaviour for \(N=1\) when \(R\ll\Delta=\sqrt{A/K}\).

(e) Evaluate the energies for \(A=15\) pJ/m, \(K=0.60\) MJ/m³, \(t=1.0\) nm, \(R=2.0\) nm, and judge the model for such a film.

## Solution

### (a) Stereographic variables

Since \(n_x^2+n_y^2=1-n_z^2\),

\[
|u|^2=\frac{1-n_z^2}{(1+n_z)^2}=\frac{1-n_z}{1+n_z}
\quad\Rightarrow\quad n_z=\frac{1-|u|^2}{1+|u|^2},
\]

\[
1-n_z^2=\frac{(1+|u|^2)^2-(1-|u|^2)^2}{(1+|u|^2)^2}=\frac{4|u|^2}{(1+|u|^2)^2}. \tag{1}
\]

For the exchange, let \(\theta,\psi\) be the polar angles of \(\mathbf n\), so that \(u=\tan(\theta/2)e^{i\psi}\) and \(1+|u|^2=\cos^{-2}(\theta/2)\). Then

\[
\frac{4|du|^2}{(1+|u|^2)^2}
=4\cos^4\tfrac\theta2\left[\frac{d\theta^2}{4\cos^4(\theta/2)}+\tan^2\tfrac\theta2\,d\psi^2\right]
=d\theta^2+\sin^2\theta\,d\psi^2=|d\mathbf n|^2 .
\]

The map from \(u\) to the sphere thus preserves angles. It also preserves orientation: near \(u=0\), \(\mathbf n\approx(2\,{\rm Re}\,u,\,2\,{\rm Im}\,u,\,1)\). For analytic \(u\), \(|\partial_xu|=|\partial_yu|=|u'|\), hence

\[
|\nabla\mathbf n|^2=\frac{8|u'|^2}{(1+|u|^2)^2}
=2\,\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n).
\]

A rational function of degree \(N\) takes each value \(N\) times, counted with multiplicity, so the sphere of area \(4\pi\) is covered \(N\) times. Therefore \(Q=N\), and the exchange energy is \(At\cdot2\cdot4\pi N=8\pi AtN\), whatever the size of the texture.

Replacing \(u\) by its complex conjugate reverses \(n_y\) and the sign of \(Q\), but changes neither energy term. The results of (b) to (d) therefore hold for both signs of charge; the Dzyaloshinskii-Moriya energy considered in (e) does not share this symmetry.

### (b) The axisymmetric textures

With \(s=r^2/R^2\), \(|u|^2=s^{-N}\) and \(d^2r\to\pi R^2ds\) after the angular integration. Equation (1) gives

\[
E_a=4\pi KtR^2\int_0^{S}\frac{s^N}{(1+s^N)^2}\,ds,\qquad S=\frac{L^2}{R^2}. \tag{2}
\]

The integrand falls as \(s^{-N}\), so \(N=1\) is the marginal case.

**Charge one.** Writing \(s/(1+s)^2=1/(1+s)-1/(1+s)^2\),

\[
E_a=4\pi KtR^2\left[\ln\left(1+\frac{L^2}{R^2}\right)-\frac{L^2}{L^2+R^2}\right]
\;\longrightarrow\;4\pi KtR^2\left[2\ln\frac LR-1\right]. \tag{3}
\]

The energy diverges logarithmically. The core is harmless, because \(1-n_z^2\le1\) everywhere. The divergence comes from the tail, where the tilt is \(\theta\approx2R/r\): a ring of width \(dr\) costs \(Kt(4R^2/r^2)\,2\pi r\,dr\), so each equal interval of \(\ln r\) costs the same.

**Charge two.** From

\[
\frac{d}{ds}\frac{s}{1+s^2}=\frac{1-s^2}{(1+s^2)^2}=\frac1{1+s^2}-\frac{2s^2}{(1+s^2)^2}
\]

one solves for the last term and integrates:

\[
E_a=2\pi KtR^2\left[\arctan S-\frac S{1+S^2}\right]\;\longrightarrow\;\pi^2KtR^2. \tag{4}
\]

For large \(S\) the bracket is \(\pi/2-2/S\), so a finite disc misses about \(4\pi KtR^4/L^2\).

**Higher charge.** For \(N>1\) put \(v=s^N/(1+s^N)\). Then \(s=[v/(1-v)]^{1/N}\), \(ds=s\,dv/[Nv(1-v)]\), and the integrand of (2) is \(v(1-v)\). Thus

\[
\int_0^\infty\frac{s^N\,ds}{(1+s^N)^2}=\frac1N\int_0^1v^{1/N}(1-v)^{-1/N}dv
=\frac1N\Gamma\!\left(1+\tfrac1N\right)\Gamma\!\left(1-\tfrac1N\right)=\frac{\pi/N^2}{\sin(\pi/N)} .
\]

At \(N=2\) this is \(\pi/4\), in agreement with (4); as \(N\to1\) the sine vanishes and the divergence returns.

### (c) Charge alone does not decide

Let \(u=c/z+O(z^{-2})\) far away. Equation (1) gives \(1-n_z^2=4|c|^2/r^2+O(r^{-3})\). The correction has a convergent integral, and the leading term gives

\[
E_a=8\pi Kt|c|^2\ln L+O(1). \tag{5}
\]

A charge-one texture with \(u(\infty)=0\) has the form \(u=c/(z-z_0)\) with \(c\ne0\), so it diverges. At charge two,

\[
u=\frac{cz+d}{z^2+pz+q},
\]

and the energy is finite if and only if \(c=0\). The texture \(u=(R^2+cz)/z^2\) has charge two, since numerator and denominator share no factor, yet it diverges. For \(c=R/2\), numerical integration between two large radii gives an area growth of \(6.2834R^2\) per unit of \(\ln L\), against \(8\pi|c|^2=6.2832R^2\).

The finite case is not confined to axial symmetry. For real \(a\),

\[
u=\frac{R^2}{z^2-a^2}=\frac{R^2}{2a}\left[\frac1{z-a}-\frac1{z+a}\right]
\]

has, for \(a\ne0\), two centres \(\pm a\) where \(\mathbf n=-\hat{\mathbf z}\), and their \(1/z\) tails cancel. The regions with \(n_z<0\) around them are disjoint when \(|a|>R\). To integrate it, set \(w=(z^2-a^2)/R^2\) and \(\sigma=a^2/R^2\). Then \(d^2w=4|z|^2d^2r/R^4\) with \(|z|^2=R^2|w+\sigma|\), and each \(w\) arises from two points \(\pm z\). The area element is therefore \(R^2d^2w/(2|w+\sigma|)\), and with \(|u|=1/\varrho\), \(\varrho=|w|\),

\[
\int(1-n_z^2)\,d^2r=R^2\int_0^\infty\frac{2\varrho^3}{(1+\varrho^2)^2}J\,d\varrho,\qquad
J=\int_0^{2\pi}\frac{d\varphi}{|\varrho e^{i\varphi}+\sigma|}.
\]

Since \(|\varrho e^{i\varphi}+\sigma|^2=(\varrho+\sigma)^2-4\varrho\sigma\sin^2(\varphi/2)\), one has \(J=4\mathcal K(k)/(\varrho+\sigma)\), where \(\mathcal K\) is the complete elliptic integral of the first kind and \(k^2=4\varrho\sigma/(\varrho+\sigma)^2\). At \(a=0\), \(J=2\pi/\varrho\), and the area is \(\pi^2R^2=9.870R^2\), as in (4). At \(a=R\) it is \(10.474R^2\), a value also obtained by direct integration over the plane.

The condition \(u(\infty)=0\) matters too. If \(u(\infty)\) is finite and nonzero, the background is tilted from the easy axis and the energy grows as the area.

### (d) What cuts the logarithm

The Belavin-Polyakov profile takes no account of anisotropy. Let an axisymmetric profile \(\theta(r)\), \(N=1\), adjust to it, while its size is held by the condition \(\theta(R)=\pi/2\). With \(x=\ln(r/R)\) and \(\rho=R/\Delta\),

\[
E=2\pi At\int\left[\theta_x^2+\sin^2\theta+\rho^2e^{2x}\sin^2\theta\right]dx .
\]

Write \(\theta_x^2+\sin^2\theta=(\theta_x+\sin\theta)^2-2\theta_x\sin\theta\). As \(\theta\) runs from \(\pi\) to 0, the last term integrates to \(2[\cos\theta]=4\), which is the exchange energy \(8\pi At\). The excess is \(2\pi AtW\), with

\[
W=\int\left[(\theta_x+\sin\theta)^2+\rho^2e^{2x}\sin^2\theta\right]dx .
\]

Take a matching radius \(r_0=s_0\Delta\) with \(R\ll r_0\ll\Delta\).

*Inside*, the profile is Belavin-Polyakov to leading order and the square vanishes. Dividing (3) by \(2\pi At\) gives \(W_{\rm in}=2\rho^2[2\ln(s_0/\rho)-1]\).

*Outside*, \(\theta\) is small. With \(s=r/\Delta\) the profile equation is \(\theta_{xx}=(1+s^2)\theta\), the modified Bessel equation of order one. The decaying solution that joins the core tail \(2R/r\) is \(\theta=2\rho K_1(s)\). Expanding the square and integrating \(\theta_x^2\) by parts,

\[
W_{\rm out}=\int_{s_0}\left[\theta_x^2+(1+s^2)\theta^2+(\theta^2)_x\right]dx=-\theta(\theta_x+\theta)\big|_{s_0}.
\]

Because \(sK_1'+K_1=-sK_0\), this equals \(4\rho^2s_0K_0(s_0)K_1(s_0)\), which tends to \(4\rho^2[\ln(2/s_0)-\gamma]\) for small \(s_0\), where \(\gamma\) is Euler's constant. In the sum \(s_0\) cancels, and with \(2\pi At\cdot2\rho^2=4\pi KtR^2\),

\[
E-8\pi At\simeq4\pi KtR^2\left[2\ln\frac{2\Delta}R-2\gamma-1\right],\qquad R\ll\Delta. \tag{6}
\]

Comparison with (3) shows that the film acts as a disc of radius \(L_{\rm eff}=2e^{-\gamma}\Delta=1.1229\Delta\). Numerical solution of the full nonlinear profile equation gives \(1.1211\Delta\) at \(R/\Delta=0.01\) and \(1.1224\Delta\) at 0.003. The divergence thus belongs to the rigid texture; the relaxed one has a finite energy.

Finite energy does not mean stability. Shrinking a texture by a factor \(\lambda<1\) leaves the continuum exchange unchanged and multiplies a finite anisotropy energy by \(\lambda^2\). With these two terms alone it collapses, which is why \(R\) had to be held fixed.

### (e) Numbers for a cobalt-like film

The energy unit is

\[
KtR^2=(0.60\times10^6)(1.0\times10^{-9})(2.0\times10^{-9})^2\ {\rm J}=2.4\times10^{-21}\ {\rm J}=0.01498\ {\rm eV}.
\]

For charge two in the infinite plane, \(E_a=9.8696\times0.01498=0.148\) eV (\(2.37\times10^{-20}\) J). For charge one at \(L=100\) nm, \(S=2500\) and \(E_a=4\pi(0.01498)[\ln2501-2500/2501]=1.285\) eV. Equations (3) and (4) give:

| \(L\) (nm) | charge one (eV) | charge two (eV) |
|---|---|---|
| 10 | 0.432 | 0.1403 |
| 100 | 1.285 | 0.1478 |
| 1000 | 2.151 | 0.1478 |
| 10000 | 3.018 | 0.1478 |

For \(L\gg R\), each decade of \(L\) adds \(8\pi KtR^2\ln10=0.867\) eV to the charge-one energy. The exchange energies are 2.35 and 4.71 eV. Halving the charge-two radius lowers its anisotropy energy to 0.037 eV, the collapse tendency described above.

**Relaxation.** Here \(\Delta=5.0\) nm and \(R/\Delta=0.4\), which is not small. At fixed \(R\), the solved profile gives a charge-one excess of 0.345 eV, while (6) gives 0.200 eV, 42% below the solved value: the asymptotic formula is outside its range. The cutoff length of 5.6 nm listed in the output is likewise the small-\(R\) value \(2e^{-\gamma}\Delta\), not the one that applies at this radius. The rigid texture in a disc of radius 1000 nm overstates the solved excess about sixfold. For charge two, relaxation lowers 0.148 eV to 0.132 eV, a change of 11%. At this value of \(R/\Delta\) the relaxed energies depend on how the size is held: fixing the Belavin-Polyakov angle at \(r=R/2\) or \(r=2R\), instead of \(\theta(R)=\pi/2\), gives 0.299 or 0.413 eV for charge one and 0.124 or 0.137 eV for charge two.

**Comparison with real films.** The parameters are rough values in the regime of an ultrathin perpendicular cobalt film on a heavy metal. The radius was chosen small because the Belavin-Polyakov shape requires \(R\ll\Delta\); for \(R\gg\Delta\) the texture becomes a domain bounded by a wall, and (3) and (4) do not apply. The assumption that fails most severely is the rigid charge-one tail, whose energy grows without limit with the disc radius while the relaxed energy stays finite. Other omissions, evaluated for the unrelaxed textures at \(R=2.0\) nm, are these.

- *Atomic lattice.* On a model square lattice of spacing 0.25 nm with nearest-neighbour exchange, the charge-two exchange energy is 0.029 eV below its continuum value, a shift equal to 19% of the anisotropy energy. The shift is about four times as large at \(R\) as at \(2R\), so it also favours collapse.

- *Nonlocal dipolar energy.* Magnetic charges of wavevector \(k\) at depths \(\zeta,\zeta'\) interact in proportion to \(e^{-k|\zeta-\zeta'|}\). Averaging over depth gives volume charges the weight \(f=1-(1-e^{-kt})/(kt)\), while surface charges have weight \(1-f\) instead of the local value 1 already contained in \(K\). For the charge-two texture and a magnetization of 0.58 MA/m the two corrections are \(+0.0078\) and \(-0.0117\) eV, in sum \(-0.004\) eV. Both scale as the square of the magnetization; with the bulk cobalt value of about 1.4 MA/m the sum is \(-0.023\) eV, 15% of the anisotropy energy.

- *Interfacial Dzyaloshinskii-Moriya energy*, \(Dt\int[n_z\nabla\cdot\mathbf n-(\mathbf n\cdot\nabla)n_z]d^2r\). For \(u=(R/z)^2\) the in-plane angle is \(-2\varphi\), so the radial and azimuthal components are \(\sin\theta\cos3\varphi\) and \(-\sin\theta\sin3\varphi\). Each term of the integrand is then proportional to \(\cos3\varphi\) and averages to zero. For the outward hedgehog \(u=R/\bar z\), of charge \(-1\), the integrand is \(\theta_r+\sin\theta\cos\theta/r\). With \(\theta_r=-\sin\theta/r\), \(\sin\theta=2Rr/(r^2+R^2)\) and \(1-\cos\theta=2R^2/(r^2+R^2)\), the energy is
\[
-2\pi Dt\int_0^\infty\frac{4R^3r\,dr}{(r^2+R^2)^2}=-4\pi DRt .
\]
For \(D=1.0\) mJ/m² this is \(-0.157\) eV, but the value depends on the rigid tail. The integrand equals \(-2(\mathbf n\cdot\nabla)n_z+\nabla\cdot(n_z\mathbf n)\). On the rigid profile \((\mathbf n\cdot\nabla)n_z=\sin^3\theta/r\) integrates to \(4\pi R\), so the first term gives \(-8\pi DRt\), while the \(2R/r\) tail carries a flux \(+4\pi R\) of the second term to infinity. A relaxed profile decays exponentially and has no such flux, so its energy tends to \(-8\pi DRt\) for \(R\ll\Delta\); for the relaxed profile at \(R/\Delta=0.4\) it is \(-6.78\pi DRt=-0.266\) eV. Being negative and, for small \(R\), linear in \(R\), this energy opposes collapse, a help the rigid texture \(u=(R/z)^2\) does not receive.

- *Temperature.* At 300 K, \(k_BT=0.026\) eV. Since the charge-two anisotropy energy varies as \(R^2\), a 10% change of radius alters it by about 20%, or 0.03 eV. This is comparable with \(k_BT\), so thermal energy is not negligible on the scale of such size changes. A fluctuation width cannot be deduced from it, because the exchange and anisotropy terms alone give no equilibrium radius.

The main values are listed in the numerical output below.

## Numbers as computed

```
INPUTS (rough round values)
exchange stiffness A = 15.0 pJ/m
effective anisotropy K = 0.60 MJ/m^3
thickness t = 1.0 nm, radius R = 2.0 nm
magnetization Ms = 0.58 MA/m, DM constant D = 1.0 mJ/m^2
model lattice spacing = 0.25 nm, T = 300 K
DIMENSIONLESS CHECKS (areas in units of R^2)
charge-two area = 9.869604; pi^2 = 9.869604
charge-one growth per unit ln L = 25.13274; 8 pi = 25.13274
single: charge = 1.00000, exchange/(8 pi) = 1.00000
double: charge = 2.00000, exchange/(8 pi) = 2.00000
mixed: charge = 2.00000, exchange/(8 pi) = 2.00000
pair: charge = 2.00000, exchange/(8 pi) = 2.00000
mixed texture: c/R = 0.50, growth per ln L = 6.2834
   formula 8 pi (c/R)^2 = 6.2832
pair with a/R = 1.0: plane area = 10.47412
   elliptic-integral form = 10.47412
ANISOTROPY ENERGY IN A DISC OF RADIUS L
energy unit K t R^2 = 0.014980 eV
L = 10 nm: charge one 0.4323 eV, charge two 0.14032 eV
L = 100 nm: charge one 1.2847 eV, charge two 0.14777 eV
L = 1000 nm: charge one 2.1514 eV, charge two 0.14784 eV
L = 10000 nm: charge one 3.0183 eV, charge two 0.14784 eV
charge one, increase per decade of L = 0.8669 eV
charge two, infinite plane = 0.14784 eV = 2.3687e-20 J
charge two, radius halved = 0.03696 eV
exchange: charge one 2.3530 eV, two 4.7060 eV
WHAT CUTS THE LOGARITHM
Delta = 5.000 nm, R/Delta = 0.400
cutoff/Delta: theory 1.1229
   solved: 1.1211 (R/Delta=0.01), 1.1224 (0.003)
cutoff length in this film = 5.615 nm
charge two, relaxed/rigid at R/Delta=0.02: 0.99900
relaxed excess, charge one = 0.3448 eV
   small-R formula = 0.2004 eV
relaxed excess, charge two = 0.13202 eV
   relaxed/rigid = 0.8929
OTHER NEGLECTED EFFECTS AT THE EXAMPLE RADIUS
lattice shift of exchange, charge two = -0.02873 eV
   ratio of shifts at R and 2R = 3.957
nonlocal dipolar: volume charges 0.00777 eV
   surface charges -0.01167 eV
   sum -0.00390 eV
DM energy, charge -1 hedgehog = -0.1559 eV; formula -0.1569 eV
DM energy, charge two, magnitude = 0.000000 eV
thermal energy kT = 0.02585 eV
```
